# Buckling of a clamped metal line across an air gap: test program

```python
"""Buckling of a clamped elastic line across an air gap.
Result under test: the straight line is unstable when L/t > pi/sqrt(3*strain),
L = span, t = smaller side of the rectangular section, strain = compressive
mismatch. For strain 0.0049 the limit is close to 26.
Beam calculations use t as unit of length and bending stiffness EI as 1, so the
axial load is q^2 = 12*strain. Effects left out of the result are sized too.
"""
import numpy as np
from scipy.constants import epsilon_0
from scipy.linalg import eigh, eigvalsh
from scipy.optimize import brentq

# Inputs: round, rough values for a copper line on silicon
width, height, space = 50e-9, 100e-9, 50e-9      # m
young, poisson = 120e9, 0.34                     # Pa, none
mismatch_expansion = 14e-6                       # 1/K
temp_free, temp_hot = 300.0, 650.0               # K
dielectric_modulus = 10e9                        # Pa
voltage = 1.0                                    # V
yield_stress, tangent_modulus = 400e6, 12e9      # Pa

strain = mismatch_expansion * (temp_hot - temp_free)
t, h = min(width, height), max(width, height)
area = t * h
inertia = h * t**3 / 12
EI = young * inertia
force = young * area * strain
stress = young * strain
ratio = np.pi / np.sqrt(3 * strain)
q = np.sqrt(12 * strain)                         # in units 1/t


def beam_matrices(lengths, foundation):
    """Cubic beam elements, both far ends clamped: stiffness and load matrix."""
    n = len(lengths)
    K = np.zeros((2 * n + 2, 2 * n + 2))
    G = np.zeros_like(K)
    for i, (d, k) in enumerate(zip(lengths, foundation)):
        bend = np.array([[12, 6*d, -12, 6*d], [6*d, 4*d*d, -6*d, 2*d*d],
                         [-12, -6*d, 12, -6*d],
                         [6*d, 2*d*d, -6*d, 4*d*d]]) / d**3
        slope = np.array([[36, 3*d, -36, 3*d], [3*d, 4*d*d, -3*d, -d*d],
                          [-36, -3*d, 36, -3*d],
                          [3*d, -d*d, -3*d, 4*d*d]]) / (30 * d)
        mass = np.array([[156, 22*d, 54, -13*d], [22*d, 4*d*d, 13*d, -3*d*d],
                         [54, 13*d, 156, -22*d],
                         [-13*d, -3*d*d, -22*d, 4*d*d]]) * d / 420
        part = slice(2 * i, 2 * i + 4)
        K[part, part] += bend + k * mass
        G[part, part] += slope
    return K[2:-2, 2:-2], G[2:-2, 2:-2]


def lowest_stiffness(span, load, k_span=0.0, k_tail=None):
    """Smallest eigenvalue of the loaded stiffness: negative means unstable."""
    n_span, n_tail, tail = 60, 30, 15.0
    lengths, foundation = [span / n_span] * n_span, [k_span] * n_span
    if k_tail is not None:
        side = [tail / n_tail] * n_tail
        lengths = side + lengths + side
        foundation = [k_tail] * n_tail + foundation + [k_tail] * n_tail
    K, G = beam_matrices(lengths, foundation)
    return eigvalsh(K - load * G)[0]


def numerical_span(load, **supports):
    guess = 2 * np.pi / np.sqrt(load)
    return brentq(lambda s: lowest_stiffness(s, load, **supports),
                  0.5 * guess, 1.2 * guess, xtol=1e-11)


# Second moments by integration over the section
gauss_x, gauss_w = np.polynomial.legendre.leggauss(40)


def second_moment(depth, breadth):
    y = gauss_x * depth / 2
    return breadth * np.sum(gauss_w * y**2) * depth / 2


inertia_other = second_moment(h, t)
assert abs(second_moment(t, h) / inertia - 1) < 1e-12
assert inertia_other > inertia
ratio_other = numerical_span(force * t**2 / (young * inertia_other))
assert abs(ratio_other * t / (ratio * h) - 1) < 1e-5

# Two lowest buckling loads of a unit span against the characteristic roots
K, G = beam_matrices([1 / 60] * 60, [0.0] * 60)
loads = eigh(K, G, eigvals_only=True)[:2]
second_root = brentq(lambda u: np.sin(u) - u * np.cos(u), 4.0, 4.7)
assert abs(loads[0] / (4 * np.pi**2) - 1) < 1e-5
assert abs(loads[1] / (4 * second_root**2) - 1) < 1e-5

# Critical span and change of stability across it
ratio_numeric = numerical_span(force * t**2 / EI)
assert abs(ratio_numeric / ratio - 1) < 1e-5
assert abs(ratio - 26) < 0.5
assert lowest_stiffness(25.5, q**2) > 0 > lowest_stiffness(26.3, q**2)


# Energy of a small bow, with the true arc length between fixed ends
def bow_energy(span, a):
    x = (np.arange(2000) + 0.5) * span / 2000
    k = 2 * np.pi / span
    w1 = a * k / 2 * np.sin(k * x)
    w2 = a * k**2 / 2 * np.cos(k * x)
    extra = np.mean(np.sqrt(1 + w1**2) - 1)
    stretch = 6 * span * (extra**2 - 2 * strain * extra)
    return stretch + span * np.mean(w2**2) / 2


def bow_formula(span, a):
    return np.pi**2 * a**2 / (4 * span) * (4 * np.pi**2 / span**2 - q**2)


bow = 0.01
for span in (22.0, 30.0):
    # tolerance covers the neglected fourth-order term in the bow
    assert abs(bow_energy(span, bow) / bow_formula(span, bow) - 1) < 1e-3
assert bow_energy(22.0, bow) > 0 > bow_energy(30.0, bow)

# Yielded line: tangent bending stiffness from the stress-strain curve. It gives
# the span at which bowing can start during continued heating. At fixed
# temperature the convex side unloads elastically, and the limit is higher.
yield_strain = yield_stress / young


def stress_curve(e):
    return np.where(e < yield_strain, young * e,
                    yield_stress + tangent_modulus * (e - yield_strain))


def section_moment(curvature):
    y = gauss_x * t / 2
    return h * t / 2 * np.sum(gauss_w * stress_curve(strain + curvature*y) * y)


dc = 1e-4 / t
tangent_EI = (section_moment(dc) - section_moment(-dc)) / (2 * dc)
yielded_stress = float(stress_curve(strain))
ratio_yield = np.pi * np.sqrt(tangent_modulus / (3 * yielded_stress))
yield_numeric = numerical_span(yielded_stress * area * t**2 / tangent_EI)
assert strain > yield_strain
assert abs(yield_numeric / ratio_yield - 1) < 1e-5

# Soft anchors: line continues into dielectric that fills the side spaces
k_f = 2 * dielectric_modulus * h / space
k_f_scaled = k_f * t**4 / EI
beta = (k_f_scaled / 4)**0.25
kappa = (2 * beta**2 - q**2) / (2 * np.sqrt(beta**2 - q**2 / 4))
ratio_anchor = 2 / q * (np.pi - np.arctan(q / kappa))
anchor_numeric = numerical_span(q**2, k_tail=k_f_scaled)
assert abs(anchor_numeric / ratio_anchor - 1) < 1e-3

# Shear: polynomial Ritz calculation with separate deflection and rotation
shear_modulus = young / (2 * (1 + poisson))
S = 5 / 6 * shear_modulus * area
ratio_shear = ratio * np.sqrt(1 - force / S)
S_scaled = S * (ratio_shear * t)**2 / EI         # unit span, EI = 1
n_poly = 12
value, slope = [], []
for i in range(n_poly):
    p = (np.polynomial.Polynomial([1, 0, -1])
         * np.polynomial.Legendre.basis(i).convert(
             kind=np.polynomial.Polynomial))
    value.append(p(gauss_x))
    slope.append(2 * p.deriv()(gauss_x))         # x runs over half spans
value, slope = np.array(value), np.array(slope)
weight = gauss_w / 2
ww = (slope * weight) @ slope.T
wv = (slope * weight) @ value.T
vv = (value * weight) @ value.T
K_shear = np.block([[S_scaled * ww, -S_scaled * wv],
                    [-S_scaled * wv.T, ww + S_scaled * vv]])
G_shear = np.zeros_like(K_shear)
G_shear[:n_poly, :n_poly] = ww
shear_load = 1 / eigh(G_shear, K_shear, eigvals_only=True)[-1]
actual_load = force * (ratio_shear * t)**2 / EI
assert abs(shear_load / actual_load - 1) < 1e-5

# Electrostatic pull from two neighbours at the same voltage difference
k_e = 2 * epsilon_0 * h * voltage**2 / space**3


def electric_energy(shift):
    return -0.5 * voltage**2 * epsilon_0 * h * (1 / (space - shift)
                                                + 1 / (space + shift))


step = 0.01 * space
curvature = (electric_energy(step) - 2 * electric_energy(0.0)
             + electric_energy(-step)) / step**2
assert abs(-curvature / k_e - 1) < 1e-3
k_e_scaled = k_e * t**4 / EI
electric_drop = 3 * k_e_scaled / (2 * q**4)
electric_numeric = 1 - numerical_span(q**2, k_span=-k_e_scaled) / ratio_numeric
assert abs(electric_numeric / electric_drop - 1) < 0.02

print(f"line width, height, side space: {width*1e9:.0f}, {height*1e9:.0f}, "
      f"{space*1e9:.0f} nm")
print(f"Young's modulus: {young/1e9:.0f} GPa; Poisson ratio: {poisson:.2f}")
print(f"expansion mismatch: {mismatch_expansion*1e6:.0f} ppm/K")
print(f"stress-free and hot temperature: {temp_free:.0f}, {temp_hot:.0f} K")
print(f"mismatch strain: {strain*100:.2f} percent")
print(f"section area: {area*1e18:.0f} nm^2")
print(f"second moment, bowing along width: {inertia*1e36:.4e} nm^4")
print(f"second moment, bowing along height: {inertia_other*1e36:.4e} nm^4")
print(f"axial force: {force*1e6:.3f} uN")
print(f"elastic compressive stress: {stress/1e6:.0f} MPa")
print(f"q times t: {q:.4f}")
print(f"smallest positive root u of tan u = u: {second_root:.4f}")
print(f"lowest two loads, finite elements: {loads[0]:.4f}, {loads[1]:.4f} "
      "EI/L^2")
print(f"critical span/thickness, formula: {ratio:.3f}")
print(f"critical span/thickness, finite elements: {ratio_numeric:.3f}")
print(f"critical span: {ratio*t*1e9:.0f} nm = {ratio*t*1e6:.3f} um")
print(f"critical span for bowing along height: {ratio_other*t*1e9:.0f} nm")
print(f"critical strain at span 26 t: {np.pi**2/(3*26**2)*100:.3f} percent")
for span in (22.0, 30.0):
    print(f"energy of bow {bow:.2f} t at span {span:.0f} t: "
          f"{bow_energy(span, bow):.3e} EI/t")
print(f"assumed yield stress: {yield_stress/1e6:.0f} MPa; "
      f"tangent modulus: {tangent_modulus/1e9:.0f} GPa")
print(f"yield strain: {yield_strain*100:.3f} percent")
print(f"stress after yield at full mismatch: {yielded_stress/1e6:.1f} MPa")
print(f"yielded line, onset during heating, span/thickness: {ratio_yield:.2f}")
print(f"yielded line, onset during heating, span: {ratio_yield*t*1e9:.0f} nm")
print(f"dielectric modulus: {dielectric_modulus/1e9:.0f} GPa")
print(f"foundation stiffness per length: {k_f/1e9:.1f} GPa")
print(f"beta times t: {beta:.4f}; kappa times t: {kappa:.4f}")
print(f"soft anchors, span/thickness, formula: {ratio_anchor:.3f}")
print(f"soft anchors, span/thickness, finite elements: {anchor_numeric:.3f}")
print(f"soft anchors, critical span: {ratio_anchor*t*1e9:.0f} nm")
print(f"soft anchors, span reduction: {(1-ratio_anchor/ratio)*100:.1f} percent")
print(f"shear modulus: {shear_modulus/1e9:.1f} GPa")
print(f"axial force over shear stiffness P/S: {force/S:.5f}")
print(f"shear, span reduction: {(1-ratio_shear/ratio)*100:.2f} percent")
print(f"voltage: {voltage:.1f} V; field in side gap: "
      f"{voltage/space/1e8:.2f} MV/cm")
print(f"electrostatic negative stiffness per length: {k_e:.3e} Pa")
print(f"electrostatic span reduction, formula: {electric_drop*100:.4f} percent")
print(f"electrostatic span reduction, finite elements: "
      f"{electric_numeric*100:.4f} percent")
print("verified")
```

It prints:

```
line width, height, side space: 50, 100, 50 nm
Young's modulus: 120 GPa; Poisson ratio: 0.34
expansion mismatch: 14 ppm/K
stress-free and hot temperature: 300, 650 K
mismatch strain: 0.49 percent
section area: 5000 nm^2
second moment, bowing along width: 1.0417e+06 nm^4
second moment, bowing along height: 4.1667e+06 nm^4
axial force: 2.940 uN
elastic compressive stress: 588 MPa
q times t: 0.2425
smallest positive root u of tan u = u: 4.4934
lowest two loads, finite elements: 39.4784, 80.7630 EI/L^2
critical span/thickness, formula: 25.911
critical span/thickness, finite elements: 25.911
critical span: 1296 nm = 1.296 um
critical span for bowing along height: 2591 nm
critical strain at span 26 t: 0.487 percent
energy of bow 0.01 t at span 22 t: 2.554e-07 EI/t
energy of bow 0.01 t at span 30 t: -1.228e-07 EI/t
assumed yield stress: 400 MPa; tangent modulus: 12 GPa
yield strain: 0.333 percent
stress after yield at full mismatch: 418.8 MPa
yielded line, onset during heating, span/thickness: 9.71
yielded line, onset during heating, span: 485 nm
dielectric modulus: 10 GPa
foundation stiffness per length: 40.0 GPa
beta times t: 0.8409; kappa times t: 0.8144
soft anchors, span/thickness, formula: 23.525
soft anchors, span/thickness, finite elements: 23.525
soft anchors, critical span: 1176 nm
soft anchors, span reduction: 9.2 percent
shear modulus: 44.8 GPa
axial force over shear stiffness P/S: 0.01576
shear, span reduction: 0.79 percent
voltage: 1.0 V; field in side gap: 0.20 MV/cm
electrostatic negative stiffness per length: 1.417e+04 Pa
electrostatic span reduction, formula: 0.0307 percent
electrostatic span reduction, finite elements: 0.0307 percent
verified
```
